# Cr–B pair in Si: how the level responds

## Question

A Cr donor $A$ sits at distance $r$ from a B acceptor $B$ in Si. In the model, Cr is assumed to switch between charges $+1$ and $+2$, and B is assumed to keep charge $z=-1$. Change one condition at a time:

1. $r$ grows from 0.25 nm to 0.40 nm (both assumed).
2. The partner's charge is reversed to $z=+1$, at the original $r$.
3. The hole density $p$ rises fourfold.
4. The step is $0\to+1$ on Cr instead of $+1\to+2$.

Predict the sign and size of the change in the pairing shift $S$ and in the screening-induced lowering of the ionisation energy, $L_A$ for isolated Cr and $L_{AB}$ for the pair.

## Conventions and result

**Level.** The formation energy of $A^q$ is $F_q+qE_F$, with $E_F$ measured from the valence-band top. Equal energies of $A^q$ and $A^{q-1}$ define
$$\varepsilon_A(q/q{-}1)=F_{q-1}-F_q .$$
In the pair, $q$ still labels the charge on $A$; the total charge is $q+z$.

**Cycle.** Let $E_b(q)$ be the energy released when $A^q$ and $B^z$ pair. The pair's formation energy is then $F_q+F_B-E_b(q)+(q+z)E_F$, where $F_B$ is the part of $B$'s formation energy independent of $E_F$. Equating it for $q$ and $q-1$ gives
$$\varepsilon_{AB}(q/q{-}1)=\varepsilon_A(q/q{-}1)+E_b(q)-E_b(q{-}1).$$

**Point charges.** Put $C=e^2/(4\pi\epsilon_r\epsilon_0)$. Take $E_b(q)=E_s-qzC/r$, with $E_s$ the same for both charges. Then
$$S=\varepsilon_{AB}-\varepsilon_A=-\frac{zC}{r},$$
which is upward for $z=-1$. The ionisation energy, counted to a free electron at the conduction-band bottom, falls by the same $S$.

**Screening.** Premises: linear Debye–Hückel response, fixed temperature, and nondegenerate holes as the mobile charge, so that
$$\kappa^2=\frac{e^2p}{\epsilon_r\epsilon_0k_BT}.$$
The potential of a charge $qe$ is proportional to $q\,e^{-\kappa x}/x$ at distance $x$. Its cloud contributes $-q\kappa$ at the centre, in the same units. Charging from 0 to $q$ therefore gives the free energy $-q^2C\kappa/2$. For $A^{q-1}\to A^q+e^-$, with the electron treated as a point charge with its own cloud,
$$-\frac{C\kappa}{2}\left[q^2+1-(q-1)^2\right]=-qC\kappa ,\qquad L_A=qC\kappa .$$
In the pair, the mutual energy $qzC/r$ becomes $qzCe^{-\kappa r}/r$. Hence
$$L_{AB}=C\kappa\,[\,q+z\,g(\kappa r)\,],\qquad g(x)=\frac{1-e^{-x}}{x}=\int_0^1e^{-xt}\,dt .$$
The integral shows that $g$ falls from 1 as $x$ grows. To first order in $\kappa$, $L_{AB}=(q+z)C\kappa$: the total charge of the pair replaces $q$.

## Reasoning

1. **Larger $r$.** The partner repels the electron on Cr less, so $S$ falls as $1/r$, to 0.625 of its value. $L_A$ does not contain $r$. $L_{AB}$ rises, because $g$ falls and enters with a minus sign.
2. **Reversed partner.** Repulsion becomes attraction: $S$ changes sign and keeps its size. $L_A$ stays. The total charge after ionisation goes from 1 to 3, so $L_{AB}$ triples to first order; since $g<1$, the full factor is below 3.
3. **Fourfold $p$.** $S$ is defined without screening and stays. $\kappa$ doubles, so $L_A$ doubles. $L_{AB}$ more than doubles, because $g$ also falls.
4. **Lower step.** $S$ does not contain $q$ and stays. $L_A$ halves. The ionised pair is neutral, so the first-order part of $L_{AB}$ vanishes, leaving $C\kappa^2r/2$ as the leading term.

## Calculation

Inputs: $\epsilon_r=$ 11.7 (300 K, Ioffe Institute), used down to the pair distance as a premise; $T=$ 300 K; initial $p=$ 10¹⁷ cm$^{-3}$. These give $1/\kappa=$ 12.9 nm.

| Case | $S$ (eV) | $L_A$ (meV) | $L_{AB}$ (meV) |
|---|---:|---:|---:|
| Start | 0.492 | 19.0 | 9.61 |
| 1. Larger $r$ | 0.308 | 19.0 | 9.67 |
| 2. $z=+1$ | −0.492 | 19.0 | 28.5 |
| 3. Fourfold $p$ | 0.492 | 38.1 | 19.4 |
| 4. Step $0\to+1$ | 0.492 | 9.52 | 0.0914 |

**Where the level lies.** Assume that the unscreened isolated level $\varepsilon_A(2/1)$ is 0.20 eV below the valence-band top. Pairing puts it at 0.292 eV, inside the gap of 1.12 eV (300 K, Wing 2021). Change 1 moves it down to 0.108 eV, still inside the gap. Change 2 puts it at −0.692 eV, below the valence-band top.

With the compiled gap taken as the unscreened one, the starting pair has the ionisation energy
$$E_g-\varepsilon_{AB}-L_{AB}=$$
0.818 eV. For this starting pair, pairing lowers the ionisation energy by more (0.492 eV) than screening does (9.61 meV).